**Impurity-assisted free-carrier absorption: the sinh(x)K₀(x)/ω³ law**

The program tests the Born absorption coefficient of nondegenerate electrons scattered by unscreened ionised impurities, α ∝ sinh(x)K₀(x)/ω³ at fixed temperature, densities and refractive index. Here x = ħω/2kT, ω is the angular frequency of the light and T the temperature. It asserts that the closed formula agrees with direct integration over energy and scattering angle at x = 0.5, 2.2 and 6, and that emission and absorption obey detailed balance. Further assertions cover the two-order amplitude, both frequency limits, the local wavelength exponent, the mass average for ellipsoidal valleys and the low-frequency limit with screening. The closed Coulomb-wave factor is compared with a numerical partial-wave sum (2.3009 against 2.3008), and the phonon law with quadrature. For n-type germanium with rough typical parameters at 10¹⁸ cm⁻³, 300 K and 10.6 µm, the output gives α = 13.1 cm⁻¹. It also shows that exact Coulomb waves would about double this value, and that phonon-assisted absorption is estimated at 27 cm⁻¹ if the scattering is treated as nearly elastic. The printed static screening factor of 0.76, which also enters the product of three factors, does not apply at this wavelength. The light frequency is about four times the plasma frequency, and the electrons' response at that frequency leaves α almost unchanged.

## Verification by program

```python
"""Free-carrier absorption by nondegenerate electrons and bare ionised impurities.
Result under test (SI units, Born approximation, net of stimulated emission):
  alpha = 2 n N Z^2 e^6 sinh(x) K0(x)
          / [3 eps0 c n_r eps^2 hbar w^3 (2 pi m)^(3/2) (kT)^(1/2)],  x = hbar w/(2kT)
n: electron density, N: impurity density, Z: impurity charge number (1 here),
eps: static permittivity, n_r: refractive index, w: angular frequency, m: mass.
For ellipsoidal valleys m is replaced by an angular average, also tested here.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import k0, k1, kn, gamma

e, hbar, m0, c, eps0, kB = sc.e, sc.hbar, sc.m_e, sc.c, sc.epsilon_0, sc.k
pi = np.pi

# Rough typical values for n-type germanium
index = 4.0
eps_rel = index**2
eps = eps0 * eps_rel
m_long, m_trans = 1.6 * m0, 0.082 * m0
valleys = 4
mobility_phonon = 0.39          # m^2/Vs, lattice-limited, 300 K
gap_at_L = 2.1                  # eV, vertical gap at the valley
T = 300.0
density = 1e24                  # m^-3, electrons and impurities alike
wavelength = 10.6e-6


def rel_diff(value, reference):
    return abs(value / reference - 1)


def alpha_closed(w, temp, n, n_imp, mass):
    x = hbar * w / (2 * kB * temp)
    return (2 * n * n_imp * e**6 * np.sinh(x) * k0(x)
            / (3 * eps0 * c * index * eps**2 * hbar * w**3
               * (2 * pi * mass)**1.5 * np.sqrt(kB * temp)))


# --- Amplitude: two orders of events against the phase of an electron in the field
A0, w_unit = 0.01, 1.0          # hbar = m = e = 1 in this block
k_in = np.array([0.3, 0.4, 0.1])
direction = np.array([0.2, 0.5, -0.8])
direction /= np.linalg.norm(direction)
k_out = direction * np.sqrt(k_in @ k_in + 2 * w_unit)
E_in, E_out = k_in @ k_in / 2, k_out @ k_out / 2
two_orders = (A0 / 2 * k_in[0] / (E_in + w_unit - E_in)
              + A0 / 2 * k_out[0] / (E_in - E_out))
time = np.linspace(0, 2 * pi / w_unit, 8001)
A_t = A0 * np.cos(w_unit * time)
energy_difference = ((k_out[0] + A_t)**2 - (k_in[0] + A_t)**2
                     + k_out[1]**2 + k_out[2]**2 - k_in[1]**2 - k_in[2]**2) / 2
phase = cumulative_trapezoid(energy_difference, time, initial=0)
from_phase = abs(trapezoid(np.exp(1j * phase), time)) / time[-1]
assert rel_diff(from_phase, abs(two_orders)) < 1e-3, "amplitude"


# --- Direct integration over initial energy and scattering angle
def direct_alpha(x, mass, temp):
    kT = kB * temp
    photon = 2 * x              # in units of kT
    w = photon * kT / hbar
    field = 1.0
    amplitude = e * field / (mass * w**2)
    k_th = np.sqrt(2 * mass * kT) / hbar
    golden = (2 * pi / hbar * (e**2 / eps)**2 * amplitude**2 / 12
              * 2 * pi / (2 * pi)**3 * mass / hbar**2)

    def angle_integral(p, p_out):
        return quad(lambda mu: 1 / (p * p + p_out * p_out - 2 * p * p_out * mu),
                    -1, 1, epsrel=1e-9)[0]

    def absorb(s):              # s = sqrt(E/kT)
        p_out = np.sqrt(s * s + photon)
        return 4 / np.sqrt(pi) * s * s * np.exp(-s * s) * p_out * angle_integral(s, p_out)

    def emit(p_out):            # variable: final momentum, E = p_out^2 + photon
        s = np.sqrt(p_out**2 + photon)
        return (4 / np.sqrt(pi) * s * p_out * np.exp(-s * s)
                * p_out * angle_integral(s, p_out))

    up = quad(absorb, 0, 7, epsrel=1e-8)[0]
    down = quad(emit, 0, 7, epsabs=0, epsrel=1e-8)[0]
    rate = density**2 * golden * (up - down) / k_th
    return hbar * w * rate / (0.5 * eps0 * c * index * field**2), down / up


def exponent(x):
    return 3 - x / np.tanh(x) + x * k1(x) / k0(x)


m_test = 0.2 * m0
worst_direct = 0.0
for x in (0.5, 2.2, 6.0):
    w = 2 * x * kB * T / hbar
    direct, balance = direct_alpha(x, m_test, T)
    formula = alpha_closed(w, T, density, density, m_test)
    assert rel_diff(direct, formula) < 1e-5, "absorption coefficient"
    assert rel_diff(balance, np.exp(-2 * x)) < 1e-5, "detailed balance"
    worst_direct = max(worst_direct, rel_diff(direct, formula))
step = 0.01
slope = -(np.log(direct_alpha(2.2 * np.exp(step), m_test, T)[0])
          - np.log(direct_alpha(2.2 * np.exp(-step), m_test, T)[0])) / (2 * step)
assert rel_diff(slope, exponent(2.2)) < 1e-3, "wavelength exponent"
small_x_law = 1e-3 * (np.log(2e3) - np.euler_gamma)
assert rel_diff(np.sinh(1e-3) * k0(1e-3), small_x_law) < 1e-5, "small x"
large_x_law = 0.5 * np.sqrt(pi / 120)
assert rel_diff(np.sinh(60.) * k0(60.), large_x_law) < 5e-3, "large x"

# --- Ellipsoidal valleys: average in true q space and in scaled k space
nodes, weights = np.polynomial.legendre.leggauss(80)
u, wu = (nodes + 1) / 2, weights / 2
m_q = 1 / (u**2 / m_long + (1 - u**2) / m_trans)
valley_weight = np.sqrt(m_q) * (u**2 / m_long**2 + (1 - u**2) / m_trans**2)
m_abs = (wu @ valley_weight)**(-2 / 3)
m_dos = (m_long * m_trans**2)**(1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_trans)
scaled = quad(lambda v: (v * v * m_dos / m_long + (1 - v * v) * m_dos / m_trans)
              / (v * v * m_long / m_dos + (1 - v * v) * m_trans / m_dos)**2, 0, 1)[0]
assert rel_diff(m_abs**-1.5, m_dos**-1.5 * scaled) < 1e-6, "anisotropic mass"


# --- Screening; its low-frequency limit against momentum relaxation
def screened_k0(x, ratio):      # ratio = (hbar kappa)^2/(2m) over photon energy
    top = np.arccosh(max(700 / x, 2.0))
    return 0.5 * quad(lambda s: np.exp(-x * np.cosh(s))
                      * (1 / (1 + ratio * np.exp(-s)))**2, -top, top, limit=400)[0]


kT = kB * T
kappa = np.sqrt(density * e**2 / (eps * kT))
assert rel_diff(screened_k0(2.2, 0.0), k0(2.2)) < 1e-7, "bare limit"
x_low = 1e-3
w_low = 2 * x_low * kT / hbar
ratio_low = (hbar * kappa)**2 / (2 * m_test) / (hbar * w_low)
gamma_low = (alpha_closed(w_low, T, density, density, m_test)
             * screened_k0(x_low, ratio_low) / k0(x_low)
             * eps0 * c * index * m_test * w_low**2 / (density * e**2))


def relaxation_rate(E):         # E in units of kT
    k = np.sqrt(2 * m_test * kT * E) / hbar
    b = (kappa / k)**2
    angular = quad(lambda p: p / (2 * p + b)**2, 0, 2, epsrel=1e-9, limit=200)[0]
    return density * m_test / (2 * pi * hbar**3 * k**3) * (e**2 / eps)**2 * angular


gamma_dc = quad(lambda s: 2 * s**4 * np.exp(-s * s) * relaxation_rate(s * s),
                1e-4, 7, limit=200)[0] / gamma(2.5)
assert rel_diff(gamma_low, gamma_dc) < 2e-3, "relaxation limit"


# --- Exact Coulomb waves relative to Born, and a numerical partial-wave test
def coulomb_factor(eta_slow, eta_fast):
    a, b = mp.mpc(0, eta_slow), mp.mpc(0, eta_fast)
    z = -4 * mp.mpf(eta_slow) * eta_fast / (mp.mpf(eta_slow) - eta_fast)**2
    F = mp.hyp2f1(a, b, 1, z)
    dF = a * b * mp.hyp2f1(a + 1, b + 1, 2, z)
    slope_F2 = 2 * mp.re(mp.conj(F) * dF)
    full = mp.pi * z * slope_F2 / ((1 - mp.exp(-2 * mp.pi * eta_slow))
                                   * (mp.exp(2 * mp.pi * eta_fast) - 1))
    born = mp.log((eta_slow + eta_fast) / (mp.mpf(eta_slow) - eta_fast)) / mp.pi
    return float(full / born)


def radial_waves(k, charge, l_max, r):
    """Regular waves of unit asymptotic amplitude; attraction -2*charge/r."""
    l = np.arange(l_max + 1)
    eta = charge / k
    norm = np.ones(l_max + 1)
    if charge > 0:
        norm[0] = np.sqrt(2 * pi * eta / (1 - np.exp(-2 * pi * eta)))
    for j in range(1, l_max + 1):
        norm[j] = norm[j - 1] * np.sqrt(j * j + eta * eta) / (j * (2 * j + 1))
    h = r[1] - r[0]
    start = int(round(1 / h))
    near = r[:start, None]
    previous, current = np.zeros(l_max + 1), np.ones(l_max + 1)
    series = np.ones((start, l_max + 1))
    for j in range(1, 45):
        new = (-2 * charge * current - k * k * previous) / (j * (j + 2 * l + 1))
        previous, current = current, new
        series = series + new * near**j
    waves = np.empty((len(r), l_max + 1))
    waves[:start] = norm * (k * near)**(l + 1) * series
    Q = k * k + 2 * charge / r[:, None] - l * (l + 1) / r[:, None]**2
    f = 1 + h * h * Q / 12
    multiplier = 2 - h * h * Q / f
    y0, y1 = f[start - 2] * waves[start - 2], f[start - 1] * waves[start - 1]
    for i in range(start, len(r)):
        y0, y1 = y1, multiplier[i - 1] * y1 - y0
        waves[i] = y1
    waves[start:] /= f[start:]
    return waves


r = 0.01 * np.arange(1, 20001)
taper = np.where(r < 100, 1.0, np.cos(pi / 2 * (r - 100) / 100)**2)
k_slow, k_fast, l_max = 1.0, 2.5, 10
strength = []
for charge in (1.0, 0.0):
    slow = radial_waves(k_slow, charge, l_max, r)
    fast = radial_waves(k_fast, charge, l_max, r)
    M = (slow * (taper / r**2)[:, None]).T @ fast * 0.01
    strength.append(sum((l + 1) * (M[l, l + 1]**2 + M[l + 1, l]**2)
                        for l in range(l_max)))
partial_wave_factor = strength[0] / strength[1]
analytic_factor = coulomb_factor(1 / k_slow, 1 / k_fast)
assert rel_diff(partial_wave_factor, analytic_factor) < 2e-3, "Coulomb factor"


# --- Phonon-type scattering: constant matrix element, nearly elastic
def phonon_shape(x):
    return x * np.sinh(x) * kn(2, x) / 2


for x in (0.3, 2.2):
    g = 2 * x
    integral = quad(lambda E: np.sqrt(E * (E + g)) * (2 * E + g) * np.exp(-E), 0, 60)[0]
    phonon_direct = (1 - np.exp(-g)) / g * integral / 4
    assert rel_diff(phonon_direct, phonon_shape(x)) < 1e-6, "phonon law"

# --- Worked example
w = 2 * pi * c / wavelength
photon = hbar * w
x = photon / (2 * kT)
g = 2 * x
alpha = alpha_closed(w, T, density, density, m_abs)
gamma_imp = alpha * eps0 * c * index * m_cond * w**2 / (density * e**2)

screen_values = np.array([screened_k0(x, (hbar * kappa)**2 / (2 * mq) / photon)
                          for mq in m_q])
screen_factor = (wu @ (valley_weight * screen_values)) / (wu @ valley_weight) / k0(x)

bohr = 4 * pi * eps * hbar**2 / (m_abs * e**2)
rydberg = hbar**2 / (2 * m_abs * bohr**2)


def thermal_coulomb(order):
    E_nodes, E_weights = np.polynomial.laguerre.laggauss(order)
    total = 0.0
    for E, weight in zip(E_nodes, E_weights):
        if weight > 1e-12:
            factor = coulomb_factor(np.sqrt(rydberg / (kT * E)),
                                    np.sqrt(rydberg / (kT * (E + g))))
            total += weight * 2 * np.arcsinh(np.sqrt(E / g)) * factor
    return total / (np.exp(x) * k0(x))


born_factor = thermal_coulomb(24)
assert rel_diff(thermal_coulomb(16), born_factor) < 5e-3, "thermal average"

N_c = 2 * valleys * (m_dos * kT / (2 * pi * hbar**2))**1.5
filling = density / N_c


def fermi(E, level):
    return 1 / (1 + np.exp(E - level))


level = brentq(lambda v: quad(lambda s: 4 / np.sqrt(pi) * s * s * fermi(s * s, v),
                              0, 8)[0] - filling, -12, 5)
fermi_integral = quad(lambda s: 2 * s * (fermi(s * s, level) - fermi(s * s + g, level))
                      * 2 * np.arcsinh(s / np.sqrt(g)), 0, 8)[0]
fermi_factor = fermi_integral / (filling * 2 * np.sinh(x) * k0(x))

tau_mobility = mobility_phonon * m_cond / e
rate_ratio = gamma(3) * gamma(2) / gamma(2.5)**2
gamma_ph = rate_ratio / tau_mobility * phonon_shape(x)
alpha_ph = density * e**2 * gamma_ph / (m_cond * eps0 * c * index * w**2)
nonparabolic = (1 - m_trans / m0)**2 / gap_at_L * photon / e
plasma_part = density * e**2 / (m_cond * eps * w**2)
intensity = 1e10                # W/m^2
E_field = np.sqrt(2 * intensity / (eps0 * c * index))
q_photon = np.sqrt(2 * m_abs * photon) / hbar
qa = q_photon * e * E_field / (m_abs * w**2)
alpha_corrected = alpha * screen_factor * born_factor * fermi_factor

print("INPUTS: n-type germanium, rough typical values")
print(f"temperature {T:.0f} K; wavelength {wavelength*1e6:.1f} um")
print(f"electron density = impurity density {density*1e-6:.1e} cm^-3")
print(f"refractive index {index:.1f}; relative permittivity {eps_rel:.1f}")
print(f"longitudinal, transverse mass {m_long/m0:.2f}, {m_trans/m0:.3f} m0")
print(f"equivalent valleys {valleys}")
print(f"lattice mobility {mobility_phonon*1e4:.0f} cm^2/Vs; gap at L {gap_at_L:.1f} eV")
print("MAIN RESULT")
print(f"photon energy {photon/e:.4f} eV; kT {kT/e:.5f} eV; x {x:.4f}")
print(f"angular frequency {w:.4e} s^-1")
print(f"sinh x {np.sinh(x):.4f}; K0(x) {k0(x):.5f}; product {np.sinh(x)*k0(x):.5f}")
print(f"absorption mass {m_abs/m0:.4f} m0")
print(f"density-of-states mass {m_dos/m0:.4f} m0; conductivity mass {m_cond/m0:.4f} m0")
print(f"alpha, bare impurities, Born {alpha/100:.3f} cm^-1")
print(f"the same as loss {alpha/100*10/np.log(10):.2f} dB/cm")
print(f"alpha at 400 K {alpha_closed(w,400.,density,density,m_abs)/100:.3f} cm^-1")
print("SPECTRUM: wavelength um | x | sinh(x)K0(x) | alpha cm^-1 | exponent p")
for lam in (3e-6, 5e-6, 8e-6, 10.6e-6, 15e-6):
    wl = 2 * pi * c / lam
    xl = hbar * wl / (2 * kT)
    print(f"{lam*1e6:5.1f} | {xl:.3f} | {np.sinh(xl)*k0(xl):.4f} | "
          f"{alpha_closed(wl,T,density,density,m_abs)/100:.4f} | {exponent(xl):.3f}")
print("NEGLECTED EFFECTS")
print(f"screening length {1e9/kappa:.2f} nm; typical 1/q {1e9/q_photon:.2f} nm")
print(f"static screening factor on alpha {screen_factor:.3f}")
print(f"effective Rydberg {rydberg/e*1e3:.2f} meV; Bohr radius {bohr*1e9:.2f} nm")
print(f"Bohr radius times n^(1/3) {bohr*density**(1/3):.3f}")
print(f"exact Coulomb waves over Born, thermal mean {born_factor:.3f}")
print(f"effective density of states {N_c*1e-6:.2e} cm^-3; n/Nc {filling:.3f}")
print(f"Fermi-statistics factor on alpha {fermi_factor:.4f}")
print(f"alpha with these three factors multiplied {alpha_corrected/100:.2f} cm^-1")
print(f"phonon-assisted alpha, estimate {alpha_ph/100:.2f} cm^-1")
print(f"impurity, phonon collision rate {gamma_imp:.2e}, {gamma_ph:.2e} s^-1")
print(f"omega over summed rate {w/(gamma_imp+gamma_ph):.1f}")
print(f"nonparabolicity times photon energy {nonparabolic:.3f}")
print(f"plasma part of permittivity, relative {plasma_part:.3f}")
print(f"q*a at {intensity*1e-10:.0f} MW/cm^2 {qa:.4f}")
print("TESTS")
print(f"largest relative gap, direct integral to formula {worst_direct:.1e}")
print(f"Coulomb factor: partial waves {partial_wave_factor:.5f}, "
      f"closed form {analytic_factor:.5f}")
print(f"screened low-frequency rate {gamma_low:.4e} s^-1")
print(f"momentum-relaxation average {gamma_dc:.4e} s^-1")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS: n-type germanium, rough typical values
temperature 300 K; wavelength 10.6 um
electron density = impurity density 1.0e+18 cm^-3
refractive index 4.0; relative permittivity 16.0
longitudinal, transverse mass 1.60, 0.082 m0
equivalent valleys 4
lattice mobility 3900 cm^2/Vs; gap at L 2.1 eV
MAIN RESULT
photon energy 0.1170 eV; kT 0.02585 eV; x 2.2622
angular frequency 1.7770e+14 s^-1
sinh x 4.7502; K0(x) 0.08282; product 0.39339
absorption mass 0.0974 m0
density-of-states mass 0.2208 m0; conductivity mass 0.1199 m0
alpha, bare impurities, Born 13.137 cm^-1
the same as loss 57.05 dB/cm
alpha at 400 K 12.671 cm^-1
SPECTRUM: wavelength um | x | sinh(x)K0(x) | alpha cm^-1 | exponent p
  3.0 | 7.993 | 0.2184 | 0.1653 | 3.486
  5.0 | 4.796 | 0.2794 | 0.9793 | 3.477
  8.0 | 2.997 | 0.3481 | 4.9980 | 3.453
 10.6 | 2.262 | 0.3934 | 13.1369 | 3.410
 15.0 | 1.599 | 0.4466 | 42.2637 | 3.312
NEGLECTED EFFECTS
screening length 4.78 nm; typical 1/q 1.83 nm
static screening factor on alpha 0.762
effective Rydberg 5.18 meV; Bohr radius 8.70 nm
Bohr radius times n^(1/3) 0.870
exact Coulomb waves over Born, thermal mean 1.997
effective density of states 1.04e+19 cm^-3; n/Nc 0.096
Fermi-statistics factor on alpha 0.9989
alpha with these three factors multiplied 19.97 cm^-1
phonon-assisted alpha, estimate 27.39 cm^-1
impurity, phonon collision rate 1.87e+12, 3.91e+12 s^-1
omega over summed rate 30.7
nonparabolicity times photon energy 0.047
plasma part of permittivity, relative 0.053
q*a at 1 MW/cm^2 0.0429
TESTS
largest relative gap, direct integral to formula 6.2e-15
Coulomb factor: partial waves 2.30076, closed form 2.30090
screened low-frequency rate 4.1718e+12 s^-1
momentum-relaxation average 4.1718e+12 s^-1
ALL CHECKS PASSED
```
